# Acid diffusivity from the permeation time lag of a polymer membrane: test program

```python
"""
Result under test: an initially empty membrane of thickness L, with constant
upstream concentration C0 and zero downstream concentration, has permeation
time lag L^2/(6 D).  Thus L = 100 nm and a lag of 5 s give D near 333 nm^2/s.

Symbols: D diffusivity (nm^2/s), Q permeated amount per area divided by C0 (nm),
J its rate (nm/s).  Concentrations are in units of C0.
The reference road is a finite-volume simulation of the transport equation;
an image solution supplies a second, independent road.
"""
import numpy as np
from scipy.constants import k as boltzmann_J, e as charge, zero_Celsius
from scipy.integrate import solve_ivp, quad
from scipy.special import erfc

L = 100.0
measured_lag = 5.0
D = L**2 / (6 * measured_lag)
N = 100
dx = L / N
centres = (np.arange(N) + 0.5) * dx


def simulate(diffusivity, times, plasticise=0.0, loss=0.0, trap_ratio=0.0,
             trap_rate=0.0, exit_length=0.0, speed=lambda t: 1.0):
    """State: entered amount, (free, trapped) in each cell, permeated amount."""
    def rhs(t, y):
        d_now = diffusivity * speed(t)
        free, trapped = y[1:-1:2], y[2:-1:2]
        potential = free + plasticise * free**2 / 2
        flux = np.empty(N + 1)
        flux[0] = d_now * (1 + plasticise / 2 - potential[0]) / (dx / 2)
        flux[1:-1] = -d_now * np.diff(potential) / dx
        flux[-1] = d_now * potential[-1] / (dx / 2 + exit_length)
        capture = trap_rate * (trap_ratio * free - trapped)
        dy = np.empty_like(y)
        dy[0], dy[-1] = flux[0], flux[-1]
        dy[1:-1:2] = -np.diff(flux) / dx - loss * free - capture
        dy[2:-1:2] = capture
        return dy
    sol = solve_ivp(rhs, (0, times[-1]), np.zeros(2 * N + 2), method="LSODA",
                    t_eval=times, rtol=1e-8, atol=1e-10, lband=2, uband=2)
    assert sol.success
    return sol.y


def intercept(times, amounts):
    slope = (amounts[-1] - amounts[-2]) / (times[-1] - times[-2])
    return times[-1] - amounts[-1] / slope


def simulated_lag(diffusivity=D, **options):
    late = np.array([80.0, 100.0])
    return intercept(late, simulate(diffusivity, late, **options)[-1])


def close(a, b, tol=1e-3):
    # tolerance covers the second-order error of the 1 nm grid
    assert abs(a - b) <= tol * abs(b), (a, b)


# Ideal membrane: late-time lines on both faces
times = np.array([5.0, 10.0, 15.0, 20.0, 80.0, 100.0])
run = simulate(D, times)
lag_down = intercept(times, run[-1])
lag_up = intercept(times, run[0])
close(lag_down, L**2 / (6 * D))
close(lag_up, -L**2 / (3 * D))
for other_D in (200.0, 600.0):
    close(simulated_lag(other_D), L**2 / (6 * other_D))

# Sine series at finite time against the simulation
n = np.arange(1, 61)
sign = (-1.0)**n


def series_flux_ratio(t):
    return 1 + 2 * np.sum(sign * np.exp(-n**2 * np.pi**2 * D * t / L**2))


def series_amount(t):
    decay = np.exp(-n**2 * np.pi**2 * D * t / L**2)
    return L * (D * t / L**2 - 1 / 6 - 2 / np.pi**2 * np.sum(sign * decay / n**2))


steady_flux = D / L
table = []
for j, t in enumerate(times[:4]):
    ratio, amount = series_flux_ratio(t), series_amount(t)
    close(run[-1, j], amount)
    close(D * run[-3, j] / (dx / 2) / steady_flux, ratio)
    tangent_lag = t - amount / (ratio * steady_flux)
    assert tangent_lag < measured_lag
    table.append((t, amount, ratio, tangent_lag, L**2 / (6 * tangent_lag)))


# Moment identity, tested with the image solution and separate quadratures
def image_profile(x, t):
    width = 2 * np.sqrt(D * t)
    m = np.arange(21)
    return np.sum(erfc((2 * m * L + x) / width)
                  - erfc((2 * (m + 1) * L - x) / width))


def image_exit_flux(t, h=0.05):
    return -D * (image_profile(L + h, t) - image_profile(L - h, t)) / (2 * h)


for t in (5.0, 12.0):
    passed = quad(image_exit_flux, 1e-6, t, epsabs=1e-9, limit=200)[0]
    moment = quad(lambda x: x * image_profile(x, t), 0, L)[0]
    close(passed, D * t / L - moment / L, 1e-5)
    close(passed, series_amount(t), 1e-5)

# Neglected effects, each formula against a simulation
beta = 0.05
lag_exit = measured_lag * (1 + 3 * beta) / (1 + beta)
close(simulated_lag(exit_length=beta * L), lag_exit)

K = 0.2
lag_trap = measured_lag * (1 + K)
for rate in (0.5, 5.0):
    close(simulated_lag(trap_ratio=K, trap_rate=rate), lag_trap)

a = 1.0
position = lambda u: L * (1 - (u + a * u**2 / 2) / (1 + a / 2))
lag_plastic = quad(lambda u: position(u)**2, 0, 1)[0] / (2 * D * (1 + a / 2))
close(simulated_lag(plasticise=a), lag_plastic)


def lag_with_loss(rate):
    phi = L * np.sqrt(rate / D)
    return L**2 * (phi / np.tanh(phi) - 1) / (2 * D * phi**2)


k_loss = 0.01
lag_loss = lag_with_loss(k_loss)
close(simulated_lag(loss=k_loss), lag_loss)
close(simulated_lag(loss=0.1), lag_with_loss(0.1))

# Warm-up of the film during the run, and a steady temperature error
kB = boltzmann_J / charge
activation = 1.0
start_C, bake_C, warm_time = 25.0, 110.0, 1.0
T_bake = bake_C + zero_Celsius


def relative_D(T):
    return np.exp(-activation / kB * (1 / T - 1 / T_bake))


def warm_speed(t):
    return relative_D(T_bake - (bake_C - start_C) * np.exp(-t / warm_time))


delay = quad(lambda t: 1 - warm_speed(t), 0, 40, limit=200)[0]
assert 0 < delay < measured_lag
close(simulated_lag(speed=warm_speed), measured_lag + delay)
D_warm = L**2 / (6 * (measured_lag - delay))
close(simulated_lag(D_warm, speed=warm_speed), measured_lag)
D_hotter = D * relative_D(T_bake + 1)
D_thicker = (L + 1)**2 / (6 * measured_lag)

# Acid drawn from the source by 20 s, as an equivalent source thickness
drawn = run[0, 3]
close(drawn, D * 20 / L + L / 3, 5e-3)  # residual transient at 20 s

print(f"Membrane thickness L = {L:.0f} nm")
print(f"Measured time lag = {measured_lag:.1f} s")
print(f"Inferred diffusivity D = {D:.1f} nm^2/s = {D*1e-14:.2e} cm^2/s")
print(f"Simulated downstream intercept = {lag_down:.3f} s")
print(f"Simulated upstream intercept = {lag_up:.3f} s")
print(f"Steady flux divided by C0 = {steady_flux:.3f} nm/s")
print(f"Diffusion length sqrt(2Dt) for t = 60 s: {np.sqrt(120*D):.0f} nm")
print("Tangent drawn at finite time t:")
for t, amount, ratio, tangent_lag, apparent_D in table:
    print(f" t = {t:.0f} s: Q/C0 = {amount:.3f} nm, J/Jsteady = {ratio:.4f},")
    print(f"   intercept = {tangent_lag:.3f} s, apparent D = {apparent_D:.1f} nm^2/s")
print(f"Neglected effects: lag if D (or D0) = {D:.1f} nm^2/s")
for label, lag in ((f"exit resistance, beta = {beta}", lag_exit),
                   (f"reversible traps, K = {K}", lag_trap),
                   (f"plasticising, a = {a:.0f}", lag_plastic),
                   (f"acid loss, k = {k_loss} 1/s", lag_loss)):
    print(f" {label}: lag = {lag:.3f} s ({100*(lag/measured_lag-1):+.1f} %)")
print(f" Plasticising: D read from that lag = {L**2/(6*lag_plastic):.1f} nm^2/s")
print(f" Plasticising: concentration-mean D = {D*(1+a/2):.1f} nm^2/s")
print(f"Activation energy = {activation:.1f} eV")
print(f"Warm-up from {start_C:.0f} to {bake_C:.0f} C, time constant {warm_time:.1f} s")
print(f" Added delay = {delay:.3f} s")
print(f" Bake-temperature D if the 5 s includes it = {D_warm:.1f} nm^2/s")
print(f"D at a bake 1 K hotter = {D_hotter:.1f} nm^2/s ({100*(D_hotter/D-1):+.1f} %)")
print(f"D if L is 1 nm larger = {D_thicker:.1f} nm^2/s ({100*(D_thicker/D-1):+.1f} %)")
print(f"Source thickness consumed by 20 s = {drawn:.1f} nm")
print(f"Well-mixed source thickness for 1 % depletion by 20 s = {drawn/0.01/1000:.1f} um")
print("ALL CHECKS PASSED")
```

Output:

```
Membrane thickness L = 100 nm
Measured time lag = 5.0 s
Inferred diffusivity D = 333.3 nm^2/s = 3.33e-12 cm^2/s
Simulated downstream intercept = 5.000 s
Simulated upstream intercept = -10.000 s
Steady flux divided by C0 = 3.333 nm/s
Diffusion length sqrt(2Dt) for t = 60 s: 200 nm
Tangent drawn at finite time t:
 t = 5 s: Q/C0 = 3.904 nm, J/Jsteady = 0.6167,
   intercept = 3.101 s, apparent D = 537.5 nm^2/s
 t = 10 s: Q/C0 = 17.422 nm, J/Jsteady = 0.9255,
   intercept = 4.353 s, apparent D = 382.9 nm^2/s
 t = 15 s: Q/C0 = 33.479 nm, J/Jsteady = 0.9856,
   intercept = 4.810 s, apparent D = 346.5 nm^2/s
 t = 20 s: Q/C0 = 50.028 nm, J/Jsteady = 0.9972,
   intercept = 4.950 s, apparent D = 336.7 nm^2/s
Neglected effects: lag if D (or D0) = 333.3 nm^2/s
 exit resistance, beta = 0.05: lag = 5.476 s (+9.5 %)
 reversible traps, K = 0.2: lag = 6.000 s (+20.0 %)
 plasticising, a = 1: lag = 3.926 s (-21.5 %)
 acid loss, k = 0.01 1/s: lag = 4.903 s (-1.9 %)
 Plasticising: D read from that lag = 424.5 nm^2/s
 Plasticising: concentration-mean D = 500.0 nm^2/s
Activation energy = 1.0 eV
Warm-up from 25 to 110 C, time constant 1.0 s
 Added delay = 2.514 s
 Bake-temperature D if the 5 s includes it = 670.5 nm^2/s
D at a bake 1 K hotter = 360.7 nm^2/s (+8.2 %)
D if L is 1 nm larger = 340.0 nm^2/s (+2.0 %)
Source thickness consumed by 20 s = 100.0 nm
Well-mixed source thickness for 1 % depletion by 20 s = 10.0 um
ALL CHECKS PASSED
```
